# Splitting of graphene's G band under uniaxial strain: a program that tests the result

```python
"""Splitting of the graphene G mode under uniaxial strain.

Result under test, to first order in the strain eps along a unit vector l,
with transverse strain -nu*eps:
  shift(parallel)      = -gamma*w0*(1-nu)*eps - beta*w0*(1+nu)*eps/2
  shift(perpendicular) = -gamma*w0*(1-nu)*eps + beta*w0*(1+nu)*eps/2
w0: unstrained frequency; gamma: Grueneisen parameter; beta: shear deformation
potential; nu: Poisson ratio of the imposed strain. Parallel and perpendicular
name the direction of atomic motion relative to l.
Independent road: the optical Hessian of an anharmonic honeycomb lattice.
Lattice units: bond length 1, bond stiffness 1.
"""
import numpy as np
import sympy as sp
import scipy.constants as sc
from scipy.integrate import quad
from scipy.special import expit

# ---- how many constants does symmetry leave in dD_ij = K_ijkl eps_kl? ----
def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])

def invariant_count(order, mirrors):
    group = [rotation(2*np.pi*n/order) for n in range(order)]
    if mirrors:
        group += [g @ np.diag([1.0, -1.0]) for g in group]
    swap = np.eye(4)[[0, 2, 1, 3]]
    symmetrizer = (np.eye(4) + swap)/2
    total = 0.0
    for g in group:
        pair = symmetrizer @ np.kron(g, g)
        total += np.trace(np.kron(pair, pair))
    return total/len(group)

counts = {"C6v": invariant_count(6, True), "C3v": invariant_count(3, True),
          "C3": invariant_count(3, False), "C4v": invariant_count(4, True)}
for name, expected in (("C6v", 2), ("C3v", 2), ("C3", 3), ("C4v", 3)):
    assert abs(counts[name] - expected) < 1e-10

# ---- lattice energy per cell; u is the relative sublattice displacement ----
morse_a = 4                      # Morse exponent times bond length
angle_k = sp.Rational(1, 9)      # angle stiffness over bond stiffness
ux, uy, fxx, fxy, fyy = sp.symbols("ux uy fxx fxy fyy", real=True)
deformation = sp.Matrix([[fxx, fxy], [fxy, fyy]])
bonds = []
for n in range(3):
    phi = 2*sp.pi*n/3            # x runs along a bond: armchair direction
    bonds.append(deformation*sp.Matrix([sp.cos(phi), sp.sin(phi)])
                 + sp.Matrix([ux, uy]))
lengths = [sp.sqrt(b[0]**2 + b[1]**2) for b in bonds]
energy = sum((1 - sp.exp(-morse_a*(r - 1)))**2/(2*morse_a**2) for r in lengths)
for i, j in ((0, 1), (1, 2), (2, 0)):
    dot = bonds[i][0]*bonds[j][0] + bonds[i][1]*bonds[j][1]
    energy += angle_k*(dot/(lengths[i]*lengths[j]) + sp.Rational(1, 2))**2
args = (ux, uy, fxx, fxy, fyy)
gradient = sp.Matrix([sp.diff(energy, v) for v in (ux, uy)])
hessian = gradient.jacobian(sp.Matrix([ux, uy]))
energy_f = sp.lambdify(args, energy, "numpy", cse=True)
gradient_f = sp.lambdify(args, gradient, "numpy", cse=True)
hessian_f = sp.lambdify(args, hessian, "numpy", cse=True)

def lattice_state(strain, relaxed=True):
    """Energy, optical Hessian and internal displacement at given strain."""
    f = (1 + strain[0, 0], strain[0, 1], 1 + strain[1, 1])
    u = np.zeros(2)
    if relaxed:
        for _ in range(12):
            h = np.array(hessian_f(*u, *f), dtype=float)
            g = np.array(gradient_f(*u, *f), dtype=float).ravel()
            u = u - np.linalg.solve(h, g)
        g = np.array(gradient_f(*u, *f), dtype=float)
        assert np.max(np.abs(g)) < 1e-12
    return (float(energy_f(*u, *f)),
            np.array(hessian_f(*u, *f), dtype=float), u)

H0 = lattice_state(np.zeros((2, 2)))[1]
assert np.allclose(H0, H0[0, 0]*np.eye(2), atol=1e-12)   # degenerate doublet

def axes(angle):
    return (np.array([np.cos(angle), np.sin(angle)]),
            np.array([-np.sin(angle), np.cos(angle)]))

def uniaxial(eps, nu, angle):
    l, t = axes(angle)
    return eps*(np.outer(l, l) - nu*np.outer(t, t))

def branches(eps, nu, angle, relaxed=True):
    """w/w0 of the parallel and perpendicular branch, and the overlap."""
    h = lattice_state(uniaxial(eps, nu, angle), relaxed)[1]
    values, vectors = np.linalg.eigh(h)
    overlap = np.abs(axes(angle)[0] @ vectors)
    p = int(np.argmax(overlap))
    w = np.sqrt(values/H0[0, 0])
    return w[p], w[1 - p], overlap[p]

step = 1e-4
def extract(relaxed):
    """gamma from biaxial strain, beta from one pure shear along a bond."""
    def freq_x(strain):
        return np.sqrt(lattice_state(strain, relaxed)[1][0, 0]/H0[0, 0])
    iso, shear = step*np.eye(2), step*np.diag([1.0, -1.0])
    gamma = -(freq_x(iso) - freq_x(-iso))/(4*step)
    beta = -(freq_x(shear) - freq_x(-shear))/(2*step)
    return gamma, beta

def slopes(gamma, beta, nu):
    """Relative frequency shift per unit strain: parallel, perpendicular."""
    common, half = -gamma*(1 - nu), beta*(1 + nu)/2
    return np.array([common - half, common + half])

gamma, beta = extract(True)
gamma_clamped, beta_clamped = extract(False)
assert abs(gamma - gamma_clamped) < 1e-6      # no internal shift when biaxial
assert abs(beta - beta_clamped) > 0.1         # the internal shift matters

# ---- predict other directions and Poisson ratios ----
worst_slope, worst_overlap = 0.0, 1.0
for relaxed, g, b in ((True, gamma, beta), (False, gamma_clamped, beta_clamped)):
    for nu in (0.0, 0.2, 0.33):
        for degrees in (0, 10, 20, 30, 47, 75, 90):
            angle = np.radians(degrees)
            plus = branches(step, nu, angle, relaxed)
            minus = branches(-step, nu, angle, relaxed)
            measured = (np.array(plus[:2]) - np.array(minus[:2]))/(2*step)
            error = np.max(np.abs(measured - slopes(g, b, nu)))
            worst_slope = max(worst_slope, error)
            worst_overlap = min(worst_overlap, plus[2], minus[2])
assert worst_slope < 2e-5                     # finite-difference error
assert worst_overlap > 1 - 2e-5

# ---- Poisson ratio of the free lattice, from its energy minimum ----
def free_poisson(angle, h=1e-3):
    l, t = axes(angle)
    found = []
    for eps in (h, -h):
        e = [lattice_state(eps*np.outer(l, l) + x*np.outer(t, t))[0]
             for x in (-h, 0.0, h)]
        found.append(-h*(e[0] - e[2])/(2*(e[0] + e[2] - 2*e[1]))/eps)
    return np.mean(found)

nu_free = free_poisson(0.0)
assert abs(nu_free - free_poisson(np.radians(20))) < 2e-4

# ---- worked example: bonded to a stretched polymer strip ----
w0, nu_sub, eps = 1580.0, 0.33, 0.01
linear = w0*eps*slopes(gamma, beta, nu_sub)
free = w0*eps*slopes(gamma, beta, nu_free)
splitting = linear[1] - linear[0]

def full_shift(strain, angle):
    return w0*(np.array(branches(strain, nu_sub, angle)[:2]) - 1)

armchair, zigzag = full_shift(eps, 0.0), full_shift(eps, np.pi/2)
ratios = []
for angle, shift in ((0.0, armchair), (np.pi/2, zigzag)):
    rest = np.linalg.norm(shift - linear)
    rest_half = np.linalg.norm(full_shift(eps/2, angle) - linear/2)
    ratios.append(rest/rest_half)
    assert 3.5 < ratios[-1] < 4.5             # remainder is second order

# ---- carriers: at this doping, blocked vertical transitions give a net
# stiffening (those below half the phonon energy act the other way) ----
wave_to_ev = 100*sc.h*sc.c/sc.e
coupling, fermi, temperature, velocity = 0.0044, 0.2, 300.0, 1e6
phonon = w0*wave_to_ev
half_phonon = phonon/2
dope_cold = coupling*(fermi + phonon/4*np.log(
    abs((2*fermi - phonon)/(2*fermi + phonon))))/wave_to_ev
cold_integral = quad(lambda e: e*e/(e + half_phonon), 0, fermi,
                     weight="cauchy", wvar=half_phonon)[0]
assert abs(coupling*cold_integral/wave_to_ev - dope_cold) < 1e-6
kt = sc.k*temperature/sc.e

def warm_shift(mu):
    def integrand(e):
        blocked = expit((mu - e)/kt) + expit(-(mu + e)/kt)
        return e*e*blocked/(e + half_phonon)
    value = quad(integrand, 0, 1.5, weight="cauchy", wvar=half_phonon,
                 limit=300)[0]
    return coupling*value/wave_to_ev

dope_warm = warm_shift(fermi) - warm_shift(0.0)
density = (fermi*sc.e/(sc.hbar*velocity))**2/np.pi*1e-4
electronic_response = 3.0        # rough relative change of hopping per strain
dope_split = electronic_response*(1 + nu_sub)*eps*abs(dope_warm)
heating, heat_slope = 10.0, -0.02
heat_shift = heating*heat_slope

# ---- smallest splitting seen as two maxima, for equal peak heights and a
# width typical of a nearly undoped sheet; unequal heights need more ----
width = 12.0
limit = width/np.sqrt(3)
def peak_count(separation):
    x = np.linspace(-30, 30, 60001)
    y = sum(1/(1 + (2*(x - s*separation/2)/width)**2) for s in (-1, 1))
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))
assert peak_count(0.95*limit) == 1 and peak_count(1.05*limit) == 2
strain_limit = limit/(beta*w0*(1 + nu_sub))

# ---- read the strain back from a doped, strained armchair spectrum ----
observed = armchair + dope_warm
strain_split = (observed[1] - observed[0])/(beta*w0*(1 + nu_sub))
strain_mean = -np.mean(observed)/(gamma*w0*(1 - nu_sub))
common_rest = np.mean(observed) + gamma*w0*(1 - nu_sub)*strain_split

for name, value in counts.items():
    print(f"constants allowed by {name}: {value:.0f}")
print(f"Morse exponent times bond length: {morse_a}")
print(f"angle/bond stiffness ratio: {float(angle_k):.4f}")
print(f"gamma of lattice: {gamma:.4f}")
print(f"beta, internal shift relaxed: {beta:.4f}")
print(f"beta, internal shift clamped: {beta_clamped:.4f}")
print(f"Poisson ratio of free lattice: {nu_free:.4f}")
print(f"largest slope error, all directions: {worst_slope:.1e}")
print(f"smallest polarization overlap: {worst_overlap:.7f}")
print(f"w0 (rough): {w0:.0f} cm^-1")
print(f"substrate Poisson ratio (rough): {nu_sub:.2f}")
print(f"strain: {100*eps:.2f} %")
print(f"transverse strain: {-100*nu_sub*eps:.2f} %")
print(f"mean shift, linear: {np.mean(linear):.2f} cm^-1")
print(f"parallel shift, linear: {linear[0]:.2f} cm^-1")
print(f"perpendicular shift, linear: {linear[1]:.2f} cm^-1")
print(f"splitting, linear: {splitting:.2f} cm^-1")
print(f"splitting, linear: {1000*splitting*wave_to_ev:.3f} meV")
print(f"free sheet, parallel shift: {free[0]:.2f} cm^-1")
print(f"free sheet, perpendicular shift: {free[1]:.2f} cm^-1")
print(f"full armchair, parallel: {armchair[0]:.2f} cm^-1")
print(f"full armchair, perpendicular: {armchair[1]:.2f} cm^-1")
print(f"full zigzag, parallel: {zigzag[0]:.2f} cm^-1")
print(f"full zigzag, perpendicular: {zigzag[1]:.2f} cm^-1")
print(f"remainder ratio on halving strain, armchair: {ratios[0]:.2f}")
print(f"remainder ratio on halving strain, zigzag: {ratios[1]:.2f}")
print(f"Fermi energy: {fermi:.2f} eV")
print(f"carrier coupling alpha (rough): {coupling:.4f}")
print(f"Dirac velocity (rough): {velocity:.1e} m/s")
print(f"carrier density, zero temperature: {density:.2e} cm^-2")
print(f"phonon energy: {phonon:.4f} eV")
print(f"doping shift at 0 K: {dope_cold:.2f} cm^-1")
print(f"doping shift at {temperature:.0f} K: {dope_warm:.2f} cm^-1")
print(f"electronic strain response (rough): {electronic_response:.1f}")
print(f"doping-induced splitting, rough scale: {dope_split:.2f} cm^-1")
print(f"laser heating assumed: {heating:.0f} K")
print(f"thermal slope (rough): {heat_slope:.2f} cm^-1/K")
print(f"heating shift, without substrate expansion: {heat_shift:.2f} cm^-1")
print(f"line width, full (rough, nearly undoped sheet): {width:.0f} cm^-1")
print(f"smallest two-peak splitting, equal heights, this width: {limit:.2f} cm^-1")
print(f"smallest two-peak strain, equal heights, this width: {100*strain_limit:.3f} %")
print(f"strain read from splitting: {100*strain_split:.3f} %")
print(f"strain read from mean shift: {100*strain_mean:.3f} %")
print(f"common shift left for carriers: {common_rest:.2f} cm^-1")
print("tests ok")
```

Output:

```
constants allowed by C6v: 2
constants allowed by C3v: 2
constants allowed by C3: 3
constants allowed by C4v: 3
Morse exponent times bond length: 4
angle/bond stiffness ratio: 0.1111
gamma of lattice: 2.0000
beta, internal shift relaxed: 1.0000
beta, internal shift clamped: 1.7500
Poisson ratio of free lattice: 0.2000
largest slope error, all directions: 2.3e-07
smallest polarization overlap: 1.0000000
w0 (rough): 1580 cm^-1
substrate Poisson ratio (rough): 0.33
strain: 1.00 %
transverse strain: -0.33 %
mean shift, linear: -21.17 cm^-1
parallel shift, linear: -31.68 cm^-1
perpendicular shift, linear: -10.67 cm^-1
splitting, linear: 21.01 cm^-1
splitting, linear: 2.605 meV
free sheet, parallel shift: -34.76 cm^-1
free sheet, perpendicular shift: -15.80 cm^-1
full armchair, parallel: -31.66 cm^-1
full armchair, perpendicular: -10.28 cm^-1
full zigzag, parallel: -31.86 cm^-1
full zigzag, perpendicular: -10.10 cm^-1
remainder ratio on halving strain, armchair: 4.06
remainder ratio on halving strain, zigzag: 3.98
Fermi energy: 0.20 eV
carrier coupling alpha (rough): 0.0044
Dirac velocity (rough): 1.0e+06 m/s
carrier density, zero temperature: 2.94e+12 cm^-2
phonon energy: 0.1959 eV
doping shift at 0 K: 5.24 cm^-1
doping shift at 300 K: 5.25 cm^-1
electronic strain response (rough): 3.0
doping-induced splitting, rough scale: 0.21 cm^-1
laser heating assumed: 10 K
thermal slope (rough): -0.02 cm^-1/K
heating shift, without substrate expansion: -0.20 cm^-1
line width, full (rough, nearly undoped sheet): 12 cm^-1
smallest two-peak splitting, equal heights, this width: 6.93 cm^-1
smallest two-peak strain, equal heights, this width: 0.330 %
strain read from splitting: 1.017 %
strain read from mean shift: 0.742 %
common shift left for carriers: 5.82 cm^-1
tests ok
```
